**Thermal diffusion length in silicon at 1 MHz**

The program tests $\mu=\sqrt{D/(\pi f)}$, where $D$ is the thermal diffusivity and $f$ the modulation frequency. For rough silicon values it prints $\mu=5.38$ μm. It asserts that a time-domain solution of the heat equation gives the same length, within 0.5 %, from both amplitude decay and phase lag. A finite-volume calculation tests the first-order response to a layer of reduced conductivity, for heat absorbed at the surface and for light absorbed below it. With the conductivity reduced to 50 W/(m K) down to 0.1 μm, the surface amplitude under a wide beam rises by 3.8 % in the first case and, for an absorption length of 0.6 μm, by 0.29 % in the second. The focused-beam field is tested against a Hankel integral; for a spot radius of 1 μm its amplitude falls to $1/e$ at 0.76 μm, well short of $\mu$. The linear Drude formula for the carrier signal is tested against the Fresnel reflectance, and the output puts that signal at 0.35 of the thermal one in magnitude, for rough parameters and no surface recombination.

## Numerical check

```python
# Result under test: a plane thermal wave in a solid of diffusivity D,
# modulated at frequency f, has diffusion length mu = sqrt(D/(pi f)).
# In silicon at 1 MHz this is about 5 micrometres, well above common
# implant depths. A tight spot and buried absorption alter what is sensed.
# k: conductivity, C: heat capacity per volume, sigma: complex decay rate,
# alpha: optical absorption coefficient, a: 1/e^2 beam radius.
# Internal quantities are in SI units, except the gap, which is in eV.
import numpy as np
from scipy.linalg import solve_banded
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import h, c, e, m_e, epsilon_0, pi

um = 1e-6
f = 1e6
omega = 2 * pi * f
k_si, C_si = 150.0, 1.65e6
D = k_si / C_si
mu = np.sqrt(D / (pi * f))
sigma = (1 + 1j) / mu
absorption_length = 0.6 * um
alpha = 1 / absorption_length
k_damaged = 50.0
depths = np.array([0.03, 0.1, 0.3, 1.0]) * um


def simulated_lengths():
    """March the heat equation in time; get decay and phase lengths."""
    n, dz, steps, periods = 320, mu / 40, 200, 20
    dt = 1 / (f * steps)
    r = D * dt / (2 * dz**2)
    diagonal = np.full(n, 2.0)
    diagonal[0], diagonal[-1] = 1.0, 3.0
    bands = np.zeros((3, n))
    bands[0, 1:] = -r
    bands[1] = 1 + r * diagonal
    bands[2, :-1] = -r
    temperature = np.zeros(n)
    harmonic = np.zeros(n, complex)
    for step in range(steps * periods):
        rhs = (1 - r * diagonal) * temperature
        rhs[1:] += r * temperature[:-1]
        rhs[:-1] += r * temperature[1:]
        rhs[0] += dt / (C_si * dz) * np.cos(omega * (step + 0.5) * dt)
        temperature = solve_banded((1, 1), bands, rhs)
        if step >= steps * (periods - 1):
            harmonic += temperature * np.exp(-1j * omega * (step + 1) * dt)
    ratio = harmonic[80] / harmonic[20]
    return -60 * dz / np.log(abs(ratio)), -60 * dz / np.angle(ratio)


length_amplitude, length_phase = simulated_lengths()
assert abs(length_amplitude / mu - 1) < 5e-3
assert abs(length_phase / mu - 1) < 5e-3


def numerical_surface(top, bottom, k_layer, buried):
    """Finite-volume surface temperature for unit absorbed flux."""
    n, dz = 12000, 5e-9
    k = np.full(n, k_si)
    k[int(round(top / dz)):int(round(bottom / dz))] = k_layer
    link = 2 / (dz * (1 / k[:-1] + 1 / k[1:]))
    bands = np.zeros((3, n), complex)
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = 1j * omega * C_si * dz
    bands[1, :-1] += link
    bands[1, 1:] += link
    bands[1, -1] += 2 * k[-1] / dz
    source = np.zeros(n, complex)
    if buried:
        edges = np.arange(n + 1) * dz
        source[:] = -np.diff(np.exp(-alpha * edges))
    else:
        source[0] = 1
    theta = solve_banded((1, 1), bands, source)
    return theta[0] + (0 if buried else dz / (2 * k[0]))


def surface_formula(buried):
    if buried:
        return alpha / (k_si * sigma * (alpha + sigma))
    return 1 / (k_si * sigma)


def response_integral(d, buried):
    """Integral from surface to d of flux times return response."""
    plain = (1 - np.exp(-2 * sigma * d)) / (2 * sigma)
    if not buried:
        return plain
    optical = (1 - np.exp(-(alpha + sigma) * d)) / (alpha + sigma)
    return alpha**2 / (alpha**2 - sigma**2) * (plain - optical)


base = {}
for buried in (False, True):
    base[buried] = numerical_surface(0, 0, k_si, buried)
    assert abs(base[buried] / surface_formula(buried) - 1) < 1e-3
    weak_k = 0.9 * k_si
    change = numerical_surface(0.2 * um, 0.4 * um, weak_k, buried) - base[buried]
    predicted = (1 / weak_k - 1 / k_si) * (
        response_integral(0.4 * um, buried)
        - response_integral(0.2 * um, buried))
    assert abs(change / predicted - 1) < 0.01

layer_rows = []
for d in depths:
    row = []
    for buried in (False, True):
        full = numerical_surface(0, d, k_damaged, buried) / base[buried]
        first = 1 + (1 / k_damaged - 1 / k_si) * response_integral(
            d, buried) / surface_formula(buried)
        if d < 0.5 * um:
            assert abs((full - 1) / (first - 1) - 1) < 0.03
        row += [100 * (abs(full) - 1), 100 * (abs(first) - 1)]
    layer_rows.append(row)

nodes, weights = np.polynomial.legendre.leggauss(400)


def spot_field(z, a, rate):
    """On-axis sum of surface point sources, for unit power and k."""
    end = np.sqrt(z**2 + (4 * a)**2)
    if rate.real > 0:
        end = min(end, z + 40 / rate.real)
    R = z + (end - z) * (nodes + 1) / 2
    beam = 2 / (pi * a**2) * np.exp(-2 * (R**2 - z**2) / a**2)
    return (end - z) / 2 * np.sum(weights * beam * np.exp(-rate * R))


def buried_spot_field(a, rate):
    """Surface response to exponentially buried absorption."""
    x = 15 * (nodes + 1)
    values = np.array([spot_field(t / alpha, a, rate) for t in x])
    return 15 * np.sum(weights * np.exp(-x) * values)


def hankel_field(z, a, rate, buried=False):
    """The same field from lateral spatial frequencies."""
    def integrand(x):
        q = x / a
        beta = np.sqrt(q**2 + rate**2)
        value = q * np.exp(-x**2 / 8 - beta * z) / (2 * pi * beta * a)
        return value * alpha / (alpha + beta) if buried else value
    real = quad(lambda x: integrand(x).real, 0, 24, limit=200)[0]
    imag = quad(lambda x: integrand(x).imag, 0, 24, limit=200)[0]
    return real + 1j * imag


def heated_depth(a):
    surface = abs(spot_field(0, a, sigma))
    return brentq(lambda z: abs(spot_field(z, a, sigma)) / surface
                  - np.exp(-1), 0.01 * um, 3 * mu)


a = 1 * um
for z in (0, 0.5 * um, 2 * um):
    assert abs(spot_field(z, a, sigma) / hankel_field(z, a, sigma) - 1) < 1e-4
buried_heat = buried_spot_field(a, sigma)
assert abs(buried_heat / hankel_field(0, a, sigma, True) - 1) < 1e-4
static = spot_field(0, a, 0j).real
assert abs(static * np.sqrt(2 * pi) * a - 1) < 1e-4
wide_depth = heated_depth(200 * um)
tight_depth = heated_depth(a)
assert abs(wide_depth / mu - 1) < 0.01
assert tight_depth < 0.3 * mu

# Rough values for estimating effects outside the plane-wave model.
power = 5e-3
pump_wavelength, probe_wavelength = 488e-9, 633e-9
photon_energy = h * c / pump_wavelength
gap_eV = 1.12
D_carrier, lifetime = 18e-4, 10e-6
rate_carrier = np.sqrt((1 + 1j * omega * lifetime) / (D_carrier * lifetime))
carrier_length = 1 / rate_carrier.real
prompt_fraction = 1 - gap_eV * e / photon_energy
surface_rise = power * static / k_si
mean_rise = power * buried_spot_field(a, 0j).real / k_si
thermal_amplitude = prompt_fraction * power * abs(buried_heat) / k_si
carrier_response = buried_spot_field(a, rate_carrier)
assert abs(carrier_response / hankel_field(0, a, rate_carrier, True) - 1) < 1e-4
carrier_density = power / photon_energy * abs(carrier_response) / D_carrier
index, optical_mass, thermoreflectance = 3.9, 0.15, 1e-4
probe_omega = 2 * pi * c / probe_wavelength
delta_epsilon = -carrier_density * e**2 / (
    epsilon_0 * optical_mass * m_e * probe_omega**2)
new_index = np.sqrt(index**2 + delta_epsilon)


def reflectance(n):
    return ((n - 1) / (n + 1))**2


carrier_signal = reflectance(new_index) / reflectance(index) - 1
drude_formula = 4 * delta_epsilon / (2 * index * (index**2 - 1))
assert abs(carrier_signal / drude_formula - 1) < 0.01
thermal_signal = thermoreflectance * thermal_amplitude
temperature, exponent = 300.0, 1.4
hot_mu = mu * (1 + mean_rise / temperature)**(-exponent / 2)
k_amorphous = 1.8
amorphous_mu = np.sqrt(k_amorphous / (C_si * pi * f))
sound_speed, loss_coefficient = 6400.0, 10.0
phonon_path = 3 * D / sound_speed
loss_ratio = loss_coefficient / (k_si * abs(sigma))

print(f"Modulation frequency: {f/1e6:.1f} MHz")
print(f"Silicon conductivity, rough: {k_si:.0f} W/(m K)")
print(f"Silicon heat capacity, rough: {C_si/1e6:.2f} MJ/(m3 K)")
print(f"Thermal diffusivity: {D*1e4:.3f} cm2/s")
print(f"Diffusion length mu: {mu/um:.2f} um = {mu*1e9:.0f} nm")
print(f"mu from simulated amplitude: {length_amplitude/um:.3f} um")
print(f"mu from simulated phase: {length_phase/um:.3f} um")
print(f"sqrt(D/omega): {np.sqrt(D/omega)/um:.2f} um")
print(f"sqrt(D/f): {np.sqrt(D/f)/um:.2f} um")
print(f"Thermal wavelength: {2*pi*mu/um:.1f} um")
print(f"Damaged-layer conductivity, model: {k_damaged:.0f} W/(m K)")
print(f"Optical absorption length, rough: {absorption_length/um:.2f} um")
for d, row in zip(depths, layer_rows):
    print(f"Depth {d/um:.2f} um: mu/depth {mu/d:.1f}, "
          f"amplitude {np.exp(-d/mu):.4f}, lag {np.degrees(d/mu):.2f} deg")
    print(f"  surface heating change: full {row[0]:.3f} %, "
          f"first order {row[1]:.3f} %")
    print(f"  buried heating change: full {row[2]:.3f} %, "
          f"first order {row[3]:.3f} %")
print(f"Frequency for mu = 0.1 um: {D/(pi*(0.1*um)**2)/1e9:.2f} GHz")
print(f"Tight spot radius: {a/um:.1f} um")
print(f"Tight-spot 1/e heated depth: {tight_depth/um:.2f} um")
print(f"Wide-spot (200 um) 1/e heated depth: {wide_depth/um:.2f} um")
print(f"Absorbed mean power and amplitude: {power*1e3:.1f} mW")
print(f"Static rise, surface absorption: {surface_rise:.2f} K")
print(f"Static rise, buried absorption: {mean_rise:.2f} K")
print(f"mu at mean local temperature: {hot_mu/um:.2f} um")
print(f"Conductivity temperature exponent, rough (heat capacity held fixed): -{exponent:.1f}")
print(f"Pump / probe wavelength: {pump_wavelength*1e9:.0f} / "
      f"{probe_wavelength*1e9:.0f} nm")
print(f"Pump photon energy: {photon_energy/e:.2f} eV")
print(f"Silicon gap, rough: {gap_eV:.2f} eV")
print(f"Prompt heat fraction: {prompt_fraction:.3f}")
print(f"Carrier diffusivity, rough: {D_carrier*1e4:.0f} cm2/s")
print(f"Carrier lifetime, model: {lifetime*1e6:.0f} us")
print(f"Carrier-wave length: {carrier_length/um:.1f} um")
print(f"Carrier density amplitude: {carrier_density/1e6:.2e} cm^-3")
print(f"Prompt temperature amplitude: {thermal_amplitude:.2f} K")
print(f"Probe index, rough: {index:.1f}")
print(f"Carrier optical mass, rough: {optical_mass:.2f} electron masses")
print(f"Thermoreflectance, rough: {thermoreflectance:.1e} /K")
print(f"Thermal reflectance change: {thermal_signal:.2e}")
print(f"Carrier reflectance change: {carrier_signal:.2e}")
print(f"Carrier/thermal magnitude: {abs(carrier_signal)/thermal_signal:.2f}")
print(f"Amorphous k, rough: {k_amorphous:.1f} W/(m K)")
print(f"Amorphous diffusion length: {amorphous_mu/um:.2f} um")
print(f"Single phonon path: {phonon_path*1e9:.0f} nm "
      f"(speed {sound_speed:.0f} m/s)")
print(f"Surface loss / conduction: {loss_ratio:.1e} "
      f"(loss {loss_coefficient:.0f} W/(m2 K))")
print("OK")
```

Printed output:

```
Modulation frequency: 1.0 MHz
Silicon conductivity, rough: 150 W/(m K)
Silicon heat capacity, rough: 1.65 MJ/(m3 K)
Thermal diffusivity: 0.909 cm2/s
Diffusion length mu: 5.38 um = 5379 nm
mu from simulated amplitude: 5.379 um
mu from simulated phase: 5.379 um
sqrt(D/omega): 3.80 um
sqrt(D/f): 9.53 um
Thermal wavelength: 33.8 um
Damaged-layer conductivity, model: 50 W/(m K)
Optical absorption length, rough: 0.60 um
Depth 0.03 um: mu/depth 179.3, amplitude 0.9944, lag 0.32 deg
  surface heating change: full 1.121 %, first order 1.121 %
  buried heating change: full 0.027 %, first order 0.027 %
Depth 0.10 um: mu/depth 53.8, amplitude 0.9816, lag 1.07 deg
  surface heating change: full 3.780 %, first order 3.778 %
  buried heating change: full 0.294 %, first order 0.294 %
Depth 0.30 um: mu/depth 17.9, amplitude 0.9458, lag 3.20 deg
  surface heating change: full 11.587 %, first order 11.555 %
  buried heating change: full 2.400 %, first order 2.390 %
Depth 1.00 um: mu/depth 5.4, amplitude 0.8304, lag 10.65 deg
  surface heating change: full 38.389 %, first order 38.053 %
  buried heating change: full 19.419 %, first order 19.102 %
Frequency for mu = 0.1 um: 2.89 GHz
Tight spot radius: 1.0 um
Tight-spot 1/e heated depth: 0.76 um
Wide-spot (200 um) 1/e heated depth: 5.37 um
Absorbed mean power and amplitude: 5.0 mW
Static rise, surface absorption: 13.30 K
Static rise, buried absorption: 7.68 K
mu at mean local temperature: 5.28 um
Conductivity temperature exponent, rough (heat capacity held fixed): -1.4
Pump / probe wavelength: 488 / 633 nm
Pump photon energy: 2.54 eV
Silicon gap, rough: 1.12 eV
Prompt heat fraction: 0.559
Carrier diffusivity, rough: 18 cm2/s
Carrier lifetime, model: 10 us
Carrier-wave length: 23.7 um
Carrier density amplitude: 1.53e+18 cm^-3
Prompt temperature amplitude: 3.78 K
Probe index, rough: 3.9
Carrier optical mass, rough: 0.15 electron masses
Thermoreflectance, rough: 1.0e-04 /K
Thermal reflectance change: 3.78e-04
Carrier reflectance change: -1.32e-04
Carrier/thermal magnitude: 0.35
Amorphous k, rough: 1.8 W/(m K)
Amorphous diffusion length: 0.59 um
Single phonon path: 43 nm (speed 6400 m/s)
Surface loss / conduction: 2.5e-07 (loss 10 W/(m2 K))
OK
```
